# Why positive gate stress can lower the threshold of n-type transistors: a numerical check

```python
"""
Result under test: charge rho(x) in a gate insulator (gate at x=0, n-type
channel at x=d) shifts the threshold voltage by
    shift = -(1/eps) * integral of x*rho(x) dx.
Positive ions driven from gate to channel by positive gate stress thus LOWER
the threshold; electrons trapped from the channel RAISE it.
Symbols: d thickness, eps permittivity, N ions per area, mu ion mobility,
V insulator voltage, s = q*N*d/(eps*V), tau = d^2/(mu*V).
Threshold = gate voltage (from flat band) giving a fixed electron sheet density.
SI units inside; engineering units in the printout.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = sc.e
temperature = 333.15
v_thermal = sc.k * temperature / q

# Rough or round parameters of an oxide-semiconductor transistor on SiO2
d = 100e-9
eps_ins = 3.9 * sc.epsilon_0
film_thickness = 30e-9
eps_film = 10.0 * sc.epsilon_0
donors = 1e22
ions = 5e15
trapped = 3e15
x_trap = 98e-9
v_stress = 20.0
barrier_ion = 0.9
mobility_prefactor = 1e-4
mobility = mobility_prefactor * np.exp(-barrier_ion / v_thermal)
capacitance = eps_ins / d
levels = (1e15, 1e16)

# ---------- Nonlinear Poisson solver for gate + insulator + film ----------
n_ins, n_film = 200, 150
h = d / n_ins
h_film = film_thickness / n_film
coupling = np.concatenate([np.full(n_ins, eps_ins / h),
                           np.full(n_film, eps_film / h_film)])
n_nodes = n_ins + n_film + 1
width = np.full(n_film + 1, h_film)
width[0] = width[-1] = h_film / 2


def solve_stack(v_gate, sheet, start=None):
    """Potential at all nodes and electron density at the film nodes."""
    phi = np.zeros(n_nodes) if start is None else start.copy()
    phi[0] = v_gate
    for _ in range(2000):
        electrons = donors * np.exp(phi[n_ins:] / v_thermal)
        charge = sheet.copy()
        charge[n_ins:] += q * width * (donors - electrons)
        flux = coupling * np.diff(phi)
        residual = np.append(flux[1:], 0.0) - flux + charge[1:]
        slope = np.zeros(n_nodes)
        slope[n_ins:] = q * width * electrons / v_thermal
        bands = np.zeros((3, n_nodes - 1))
        bands[0, 1:] = coupling[1:]
        bands[2, :-1] = coupling[1:]
        bands[1] = -(coupling + np.append(coupling[1:], 0.0)) - slope[1:]
        step = solve_banded((1, 1), bands, -residual)
        phi[1:] += step
        if np.max(np.abs(step)) < 1e-9:
            return phi, donors * np.exp(phi[n_ins:] / v_thermal)
    raise RuntimeError("Poisson solver did not converge")


def threshold(sheet, level):
    """Gate voltage at which the film holds 'level' electrons per area."""
    def mismatch(v_gate):
        density = solve_stack(v_gate, sheet)[1]
        return np.log(np.sum(width * density) / level)
    return brentq(mismatch, -9.0, 10.0, xtol=1e-10)


def sheet_at(position, charge_per_area):
    sheet = np.zeros(n_nodes)
    sheet[int(round(position / h))] = charge_per_area
    return sheet


def to_nodes(cells, sign):
    """Share the ions of each insulator cell between its two end nodes."""
    sheet = np.zeros(n_nodes)
    sheet[:n_ins] += 0.5 * sign * q * cells
    sheet[1:n_ins + 1] += 0.5 * sign * q * cells
    return sheet


clean = np.zeros(n_nodes)
v_clean = {level: threshold(clean, level) for level in levels}

# The moment formula against the threshold found from its definition
for level in levels:
    for position in (25e-9, 50e-9, 75e-9, 98e-9):
        found = threshold(sheet_at(position, q * ions), level) - v_clean[level]
        assert abs(found + q * ions * position / eps_ins) < 1e-6
trap_sheet = sheet_at(x_trap, -q * trapped)
shift_trap = threshold(trap_sheet, levels[0]) - v_clean[levels[0]]
assert shift_trap > 0
assert abs(shift_trap - q * trapped * x_trap / eps_ins) < 1e-6

# ---------- Drift and diffusion of ions in their self-consistent field ------
centres = (np.arange(n_ins) + 0.5) * h


def centroid(cells):
    return np.sum(cells * centres) / np.sum(cells)


def move_ions(cells, v_ins, sign, duration, time_step=0.5):
    steps = int(round(duration / time_step))
    diffusion = mobility * v_thermal
    for _ in range(steps):
        enclosed = np.concatenate([[0.0], np.cumsum(sign * q * cells)]) / eps_ins
        drop = h * np.sum(enclosed[1:] + enclosed[:-1]) / 2
        field = enclosed + (v_ins - drop) / d
        ratio = sign * field[1:-1] * h / v_thermal
        forward = diffusion / h**2 * (-ratio) / np.expm1(-ratio)
        backward = diffusion / h**2 * ratio / np.expm1(ratio)
        bands = np.zeros((3, n_ins))
        bands[0, 1:] = -time_step * backward
        bands[2, :-1] = -time_step * forward
        bands[1] = 1 + time_step * (np.append(forward, 0.0)
                                    + np.concatenate([[0.0], backward]))
        cells = solve_banded((1, 1), bands, cells)
    return cells


start_cells = np.zeros(n_ins)
start_cells[:20] = ions / 20
x_start = centroid(start_cells)
v_start = threshold(to_nodes(start_cells, 1), levels[0])
s = q * ions * d / (eps_ins * v_stress)
tau = d**2 / (mobility * v_stress)

history = []
cells, clock = start_cells, 0.0
for moment in (60.0, 120.0, 180.0, 600.0):
    cells = move_ions(cells, v_stress, 1, moment - clock)
    clock = moment
    shift = threshold(to_nodes(cells, 1), levels[0]) - v_start
    history.append((moment, centroid(cells), shift))
    assert abs(np.sum(cells) / ions - 1) < 1e-9
    assert shift < 0
    assert abs(shift + q * ions * (centroid(cells) - x_start) / eps_ins) < 1e-6
final_cells = cells
x_final, shift_ions = history[-1][1], history[-1][2]
assert x_final > 0.98 * d

# Rate law for the mean position, before ions reach the channel face.
# Tolerance 1% of d: grid spreading and diffusion at the gate face.
law = []
for moment, x_mean, _ in history[:2]:
    grown = (1 + s * (x_start / d - 0.5)) * np.exp(s * moment / tau)
    x_law = d * (0.5 + (grown - 1) / s)
    law.append(x_law)
    assert abs(x_mean - x_law) < 0.01 * d

# Negative ions starting near the channel also lower the threshold
neg_start = start_cells[::-1].copy()
neg_final = move_ions(neg_start, v_stress, -1, 600.0)
shift_negative = (threshold(to_nodes(neg_final, -1), levels[0])
                  - threshold(to_nodes(neg_start, -1), levels[0]))
assert centroid(neg_final) < centroid(neg_start)
assert shift_negative < -1.0

# Ions and trapped electrons together, and the density at which they cancel
shift_both = threshold(to_nodes(final_cells, 1) + trap_sheet, levels[0]) - v_start
assert abs(shift_both - shift_ions - shift_trap) < 1e-6
balance = ions * (x_final - x_start) / x_trap
balanced = threshold(to_nodes(final_cells, 1)
                     + sheet_at(x_trap, -q * balance), levels[0]) - v_start
assert abs(balanced) < 1e-6

# ---------- Size of neglected effects ----------
field_mean = v_stress / d
field_max = field_mean + q * ions * x_final / (eps_ins * d)
breakdown_rough = 1e9
assert field_max < 0.5 * breakdown_rough

barrier_electron, mass_oxide = 3.3 * q, 0.42 * sc.m_e
fn_slope = 4 * np.sqrt(2 * mass_oxide) * barrier_electron**1.5 / (3 * q * sc.hbar)
fn_front = q**3 * sc.m_e / (16 * np.pi**2 * sc.hbar * barrier_electron * mass_oxide)
log_tunnelled = (np.log10(fn_front * field_max**2 * 600.0 / q * 1e-4)
                 - fn_slope / field_max / np.log(10))
assert log_tunnelled < np.log10(0.01 * ions * 1e-4)

v_read = v_start + shift_ions
phi_read, density_read = solve_stack(v_read, to_nodes(final_cells, 1))
mass_film = 0.34 * sc.m_e
band_density = 2 * (mass_film * sc.k * temperature
                    / (2 * np.pi * sc.hbar**2))**1.5
assert density_read.max() < 0.1 * band_density

phi_half = solve_stack(10.0, clean)[0]
film_drop = solve_stack(20.0, clean, phi_half)[0][n_ins]
assert 0 < film_drop < 0.05 * v_stress

read_cells = move_ions(final_cells, phi_read[0] - phi_read[n_ins], 1, 5.0, 0.05)
read_change = -q * ions * (centroid(read_cells) - x_final) / eps_ins
assert abs(read_change) < 0.05 * abs(shift_ions)

hop = 0.5e-9
hop_argument = field_mean * hop / (2 * v_thermal)
hop_factor = np.sinh(hop_argument) / hop_argument
tau_cool = tau * np.exp(barrier_ion * q / sc.k * (1 / 298.15 - 1 / temperature))

# ---------- Printout ----------
print(f"insulator thickness: {d*1e9:.0f} nm")
print(f"insulator relative permittivity: {eps_ins/sc.epsilon_0:.1f}")
print(f"film thickness: {film_thickness*1e9:.0f} nm")
print(f"film relative permittivity: {eps_film/sc.epsilon_0:.0f}")
print(f"film donor density: {donors*1e-6:.1e} cm^-3")
print(f"temperature: {temperature:.2f} K")
print(f"thermal voltage: {v_thermal*1e3:.2f} mV")
print(f"voltage across insulator in stress: {v_stress:.0f} V")
print(f"mean stress field: {field_mean*1e-8:.2f} MV/cm")
print(f"mobile ion density: {ions*1e-4:.1e} cm^-2")
print(f"mobile ion charge: {q*ions*1e2:.4f} uC/cm2")
print(f"insulator capacitance: {capacitance*1e5:.2f} nF/cm2")
print(f"largest possible ion shift, size qN/C: {q*ions/capacitance:.3f} V")
print(f"ion barrier (effective): {barrier_ion:.2f} eV")
print(f"ion mobility prefactor: {mobility_prefactor*1e4:.1f} cm2/Vs")
print(f"ion mobility: {mobility*1e4:.2e} cm2/Vs")
print(f"transit time tau: {tau:.0f} s")
print(f"self-field ratio s: {s:.4f}")
print(f"electron density defining threshold: {levels[0]*1e-4:.1e} cm^-2")
print(f"second density, for rigidity test: {levels[1]*1e-4:.1e} cm^-2")
print(f"threshold without insulator charge: {v_clean[levels[0]]:.3f} V")
print(f"threshold with ions near gate: {v_start:.3f} V")
print(f"mean ion position at start: {x_start*1e9:.2f} nm")
for moment, x_mean, shift in history:
    print(f"after {moment:.0f} s: mean position {x_mean*1e9:.2f} nm, "
          f"shift {shift:.3f} V")
for (moment, _, _), x_law in zip(history, law):
    print(f"rate law at {moment:.0f} s: mean position {x_law*1e9:.2f} nm")
print(f"threshold after ion drift: {v_read:.3f} V")
print(f"shift if the ions are negative: {shift_negative:.3f} V")
print(f"trapped electron density: {trapped*1e-4:.1e} cm^-2")
print(f"trapped electron position: {x_trap*1e9:.0f} nm from gate")
print(f"shift by trapped electrons alone: {shift_trap:+.3f} V")
print(f"shift by ions and trapped electrons: {shift_both:+.3f} V")
print(f"trapped density that cancels ions: {balance*1e-4:.2e} cm^-2")
print(f"largest insulator field: {field_max*1e-8:.2f} MV/cm")
print(f"rough breakdown field: {breakdown_rough*1e-8:.0f} MV/cm")
print(f"rough electron barrier into oxide: {barrier_electron/q:.1f} eV")
print(f"log10 of electrons tunnelled per cm2 in 600 s: {log_tunnelled:.0f}")
print(f"peak electron density at threshold: {density_read.max()*1e-6:.1e} cm^-3")
print(f"band density of states (rough mass): {band_density*1e-6:.1e} cm^-3")
print(f"film voltage drop at 20 V gate, Boltzmann: {film_drop:.2f} V")
print(f"threshold change during 5 s readout: {read_change:+.3f} V")
print(f"rough ion hop length: {hop*1e9:.1f} nm")
print(f"speed-up by field-assisted hopping: {hop_factor:.2f} times")
print(f"transit time at 298.15 K: {tau_cool:.0f} s")
print("every check passed")
```

It prints:

```
insulator thickness: 100 nm
insulator relative permittivity: 3.9
film thickness: 30 nm
film relative permittivity: 10
film donor density: 1.0e+16 cm^-3
temperature: 333.15 K
thermal voltage: 28.71 mV
voltage across insulator in stress: 20 V
mean stress field: 2.00 MV/cm
mobile ion density: 5.0e+11 cm^-2
mobile ion charge: 0.0801 uC/cm2
insulator capacitance: 34.53 nF/cm2
largest possible ion shift, size qN/C: 2.320 V
ion barrier (effective): 0.90 eV
ion mobility prefactor: 1.0 cm2/Vs
ion mobility: 2.43e-14 cm2/Vs
transit time tau: 206 s
self-field ratio s: 0.1160
electron density defining threshold: 1.0e+11 cm^-2
second density, for rigidity test: 1.0e+12 cm^-2
threshold without insulator charge: 0.370 V
threshold with ions near gate: 0.254 V
mean ion position at start: 5.00 nm
after 60 s: mean position 33.17 nm, shift -0.653 V
after 120 s: mean position 62.27 nm, shift -1.329 V
after 180 s: mean position 90.67 nm, shift -1.987 V
after 600 s: mean position 99.73 nm, shift -2.198 V
rate law at 60 s: mean position 33.08 nm
rate law at 120 s: mean position 62.12 nm
threshold after ion drift: -1.944 V
shift if the ions are negative: -2.198 V
trapped electron density: 3.0e+11 cm^-2
trapped electron position: 98 nm from gate
shift by trapped electrons alone: +1.364 V
shift by ions and trapped electrons: -0.834 V
trapped density that cancels ions: 4.83e+11 cm^-2
largest insulator field: 2.23 MV/cm
rough breakdown field: 10 MV/cm
rough electron barrier into oxide: 3.3 eV
log10 of electrons tunnelled per cm2 in 600 s: -23
peak electron density at threshold: 4.9e+16 cm^-3
band density of states (rough mass): 5.8e+18 cm^-3
film voltage drop at 20 V gate, Boltzmann: 0.25 V
threshold change during 5 s readout: +0.012 V
rough ion hop length: 0.5 nm
speed-up by field-assisted hopping: 1.59 times
transit time at 298.15 K: 8168 s
every check passed
```
